\section*{Swap-Delete Lists for Rejection-Free Random Sequential Adsorption to Jamming}

\section{When may the run stop?}

A simulation of saturated coverage needs a stopping rule. Suppose molecules are dropped on randomly chosen sites and rejected where they do not fit. After a long series of rejections the surface may be full, or one free site may have escaped the draw. If $m$ of $N$ sites are still available, the probability that $R$ successive trials all miss them is
\begin{equation}
\left(1-\frac{m}{N}\right)^R\le e^{-mR/N}.
\end{equation}
For $m=1$ and $R=N\gg1$ it is about $e^{-1}=0.37$, so $N$ failures in a row are weak evidence of saturation. To push the bound below $0.01$ on a lattice of 40\,000 sites takes $R=N\ln100\approx1.8\times10^5$ trials.

A list of available sites removes both the wasted trials and the doubt. The questions are whether it samples the same process, what an update costs, and how large the remaining errors are.

\section{Model and algorithm}

Each site $s$ has a set $B(s)$ of at most $z$ other sites that a molecule on $s$ blocks. Blocking is mutual: $t\in B(s)$ if and only if $s\in B(t)$. A site is \emph{available} if it and all members of $B(s)$ are empty. Every site is attempted independently at rate $k$, and an attempt succeeds if the site is available. Molecules neither move nor leave. This is random sequential adsorption (RSA). A state is \emph{jammed} when no site is available.

Store the available sites, in any order, in $A[0],\dots,A[m-1]$. A second array holds $\mathrm{pos}[s]$, the index of $s$ in $A$, or $-1$ if $s$ is unavailable. Initially $m=N$ and $A[i]=i$, $\mathrm{pos}[i]=i$. While $m>0$:
\begin{enumerate}
\item Draw $i$ uniformly from $0,\dots,m-1$ and adsorb on $s=A[i]$.
\item For $t=s$ and for each $t\in B(s)$, read $g=\mathrm{pos}[t]$. If $g\ge0$, delete $t$: let $\ell=A[m-1]$; if $\ell\ne t$, set $A[g]=\ell$ and $\mathrm{pos}[\ell]=g$; then set $\mathrm{pos}[t]=-1$ and reduce $m$ by one.
\end{enumerate}

\subsection{Why the list is correct}

The invariant is that $A$ contains each available site once, nothing else, and that $\mathrm{pos}[A[i]]=i$. It holds at the start. In a deletion with $\ell\ne t$, the last entry moves into the gap and its index is corrected; no other entry moves. If $\ell=t$, shortening the list is enough. Either way $t$ alone is lost.

After adsorption on $s$, the sites that cease to be available are $s$ and the available members of $B(s)$, because blocking is mutual. These are the sites deleted. No site becomes available again, since molecules stay where they are. The invariant therefore survives each adsorption, and $m=0$ is the definition of jamming, not an estimate of it.

The invariant was tested on 80 randomly placed points in a periodic square of side 5, with centres closer than 0.8 excluded. After each adsorption in 40 runs, 754 states in all, the list agreed with the available set found directly from the distances.

\subsection{Cost}

One adsorption reads at most $z+1$ entries of $\mathrm{pos}$ and makes at most $z+1$ deletions, each with a fixed number of assignments. With bounded $z$, constant-time array access and a uniform draw of constant expected cost, the update cost does not depend on $N$. Each site leaves the list once, so a run makes $N$ deletions. If $n$ molecules adsorb, the mean number of deletions per adsorption is $N/n=1/\theta_J$, where $\theta_J=n/N$ is the jammed coverage per site.

For a square lattice with eight blocked neighbours the largest number of deletions was 9 at both $N=2500$ and $N=40\,000$, and the mean was 5.35. The measured time per adsorption nevertheless rose from 2.8 to 5.6~$\mu$s. A cost proportional to $N$ would have raised it sixteenfold. Slower memory access for the larger arrays is a plausible cause of the factor of two, but this was not tested. The constant is a count of operations, not a promise about a clock on the wall.

\section{The sampled law}

\subsection{Removing the rejections}

In trial-and-reject RSA each trial picks any given site with probability $1/N$. With $m$ sites available, a trial fails with probability $1-m/N$. The probability of $j$ failures followed by success on a given available site $s$ is
\begin{equation}
P(j,s)=\left(1-\frac mN\right)^j\frac1N .
\end{equation}
Failures leave the state unchanged, so the next adsorption falls on $s$ with probability
\begin{equation}
\sum_{j=0}^{\infty}P(j,s)=\frac1N\,\frac{1}{1-(1-m/N)}=\frac1m .
\label{eq:uniform}
\end{equation}
This is the uniform draw from the list. The order of entries in $A$ depends on the history, but a uniform draw is indifferent to it. Multiplying the conditional probabilities gives, for both methods,
\begin{equation}
P(s_1,\dots,s_n)=\prod_{i=1}^{n}\frac1{m_i},
\end{equation}
where $m_i$ is the list length before adsorption $i$.

Equal weights at each step do not give equal weights to jammed states. Take three sites in a row with nearest-neighbour blocking. The middle site is chosen first with probability $1/3$ and jams the row with one molecule. Otherwise an end is chosen, the other end must follow, and the row holds two molecules. The two jammed states have probabilities $1/3$ and $2/3$.

There is an independent way to obtain the law. A repeated attempt on a site changes nothing: the site was filled or blocked at its first attempt and remains so. Only the order of first attempts matters, and by symmetry this is a uniformly random permutation. On a $2\times4$ ladder with nearest-neighbour blocking, all $8!$ permutations were compared with all possible runs of the list algorithm in rational arithmetic. The probabilities of all 72 adsorption sequences were identical. The six jammed states have probabilities ranging from $1/10$ to $3/10$.

\subsection{Restoring time and counting trials}

The list omits the waiting times, which can be put back. No available site has been attempted during an interval $\tau$ with probability $(e^{-k\tau})^m=e^{-mk\tau}$. The waiting time is thus exponential with mean $1/(km)$, and can be drawn as $\tau=-\ln u/(km)$ with $u$ uniform in $(0,1)$. Given the sequence of list lengths, the mean jamming time satisfies
\begin{equation}
k\,\mathrm{E}[t_J\,|\,m_1,\dots,m_n]=\sum_{i=1}^n\frac1{m_i}\equiv S .
\end{equation}
A rejection code succeeds with probability $p=m/N$ per trial and needs $\sum_{r\ge1}r\,p(1-p)^{r-1}=1/p=N/m$ trials on average. The total is $\sum_iN/m_i=NS$.

On a $12\times12$ periodic lattice with eight blocked neighbours, 500 actual rejection runs needed $324.8\pm7.1$ trials; the sum from 2000 list runs gave $324.6\pm1.6$. The coverages were $0.1868\pm0.0005$ and $0.1872\pm0.0002$. Here and below, $\pm$ denotes one standard error of a mean.

\section{A solvable case: the ring}

A large ring with nearest-neighbour blocking tests both the choice of sites and the clock. Let $e_n(t)$ be the probability that $n$ given consecutive sites are empty, in the limit $N\to\infty$. For $n\ge2$ an empty block is destroyed by adsorption on one of its sites. Each of its $n-2$ interior sites already has two empty neighbours and contributes a loss $ke_n$. Each end site also needs the adjacent outside site to be empty, which contributes $ke_{n+1}$. Hence
\begin{equation}
\frac{de_n}{dt}=-k\left[(n-2)e_n+2e_{n+1}\right],\qquad e_n(0)=1 .
\end{equation}
Insert $e_n=e^{-(n-2)kt}\phi(t)$:
\begin{align}
e^{-(n-2)kt}\left[\phi'-(n-2)k\phi\right]
&=-k\left[(n-2)e^{-(n-2)kt}+2e^{-(n-1)kt}\right]\phi .
\end{align}
The terms in $n-2$ cancel. Dividing by the common exponential leaves an equation free of $n$, which justifies the trial form:
\begin{equation}
\phi'=-2ke^{-kt}\phi,\qquad
\phi=\exp\left[-2(1-e^{-kt})\right].
\end{equation}
Adsorption needs three consecutive empty sites, so
\begin{equation}
\frac{d\theta}{dt}=ke_3=ke^{-kt}\phi=-\frac12\phi' .
\end{equation}
With $\theta(0)=0$ and $\phi(0)=1$, integration gives
\begin{equation}
\theta(t)=\frac{1-\exp[-2(1-e^{-kt})]}2,\qquad
\theta_J=\frac{1-e^{-2}}2=0.4323 .
\end{equation}
At short times $\theta\approx kt$, as for isolated sites. At $kt=1$ the formula gives $0.3588$, and a list run on 200\,000 sites gave $0.3593$. The jammed values were $0.4323$ and $0.4325$. Alternating occupation would reach $1/2$; irreversible adsorption leaves gaps of two empty sites that cannot be filled.

The available fraction is $m/N=e_3$, which tends to $e^{-2}e^{-kt}$ at late times. This exponential tail controls the cost of reaching saturation.

\section{Late times and errors}

\subsection{The last available sites}

On a general lattice with short-ranged blocking, consider the stage at which the available sites form small, separate clusters, connected through mutual blocking. A cluster of $c$ sites is hit at total rate $ck$, and each hit leaves only smaller clusters. The mean numbers of clusters therefore obey a triangular linear system with decay rates $k,2k,3k,\dots$. The slowest decay belongs to isolated sites, and to leading order
\begin{equation}
\mathrm{E}[m(t)]\simeq NC e^{-kt},\qquad
\theta_J-\theta(t)\simeq Ce^{-kt}.
\label{eq:tail}
\end{equation}
The second relation follows by integrating $d\theta/dt=k\,\mathrm{E}[m]/N$ from $t$ to infinity. For the ring, $C=e^{-2}$.

Isolated sites are filled independently. If $n_0=NCe^{-kt_0}$ remain at a late time $t_0$, all have gone by $t$ with probability
\begin{equation}
\left[1-e^{-k(t-t_0)}\right]^{n_0}\simeq\exp\left(-NCe^{-kt}\right).
\end{equation}
Set $y=NCe^{-kt_J}$. This result says that $y$ has density $e^{-y}$ on $y>0$. Since $kt_J=\ln(NC)-\ln y$,
\begin{equation}
k\,\mathrm{E}[t_J]\simeq\ln(NC)-\int_0^\infty e^{-y}\ln y\,dy
=\ln(NC)+\gamma,\qquad \gamma=0.577 .
\label{eq:log}
\end{equation}
A rejection run thus needs of order $N\ln N$ trials, whereas the list makes $N$ deletions. The gain is logarithmic in $N$. A rejection code that counts its available sites can also recognize jamming; the list additionally avoids the trials.

For eight blocked neighbours the mean of $S$ was 4.868 at $N=2500$ and 7.655 at $N=40\,000$. The difference, $2.787\pm0.025$, agrees with $\ln16=2.773$. Equation~(\ref{eq:log}) with the larger lattice gives $\ln C=7.655-0.577-10.597=-3.519$, or $C\approx0.030$.

\subsection{Truncation and sampling errors}

Equation~(\ref{eq:tail}) gives the bias of a run stopped at a fixed time. To keep the missing coverage below $10^{-4}$ in this geometry requires $kt\approx\ln(0.030/10^{-4})=5.7$, or 5.7 trials per site. A mean density can therefore tolerate early stopping. A study of the jammed configuration itself cannot rely on that small average bias.

Jamming times should be averaged through $S$ rather than through sampled clocks. Independent exponential waits have variances $1/m_i^2$ in units of $k^{-2}$, so
\begin{equation}
\mathrm{Var}(kt_J)=\mathrm{E}\left[\sum_i\frac1{m_i^2}\right]+\mathrm{Var}(S).
\end{equation}
Using $S$ removes the first term. The list lengths in a run are distinct positive integers, so that term is at most $\sum_{m\ge1}m^{-2}=\pi^2/6$; it comes close to this bound when the last sites disappear one by one. With the 160 small-lattice and 40 large-lattice runs used here, it alone would give the difference in jamming times a standard error of up to $\sqrt{(\pi^2/6)(1/160+1/40)}\approx0.23$, instead of $0.025$.

\section{A hafnium amide pulse}

Consider tetrakis(ethylmethylamido)hafnium, TEMAH, on hydroxylated silica at 250~$^\circ$C. The parameters are rough: a square array of hydroxyl sites with spacing $a=0.50$~nm, an effective molecular diameter $d=0.80$~nm, a partial pressure of 0.01~Torr, and an assumed reaction probability $s_0=0.001$ per strike on an available site. Centres closer than $d$ are excluded. This blocks neighbours at 0.50 and 0.71~nm, eight in all, but not those at 1.00~nm. On this lattice any $d$ above 0.71 and up to 1.00~nm gives the same result. This plateau is a property of the lattice and does not survive on disordered sites.

The flux from a dilute gas is $J=P/\sqrt{2\pi Mk_{\mathrm B}T}$, with $M$ the molecular mass. Here $J=7576$~nm$^{-2}$\,s$^{-1}$, and
\begin{equation}
k=s_0Ja^2=0.001\times7576\times0.25=1.89~\mathrm{s}^{-1}.
\end{equation}
Forty runs on a 100~nm square patch gave $\theta_J=0.1870\pm0.0001$. The hafnium density is
\begin{equation}
\frac{\theta_J}{a^2}=\frac{0.1870}{0.25}=0.75~\mathrm{nm}^{-2}
=7.5\times10^{13}~\mathrm{cm}^{-2}.
\end{equation}
A 1~s pulse reaches 97.2\,\% of this value. The leading tail predicts a shortfall of $0.030\,e^{-1.89}/0.187\approx2.4\,\%$, against 2.8\,\% in the simulation; larger clusters, omitted from the leading term, still matter slightly. The times to 90\,\% and 99\,\% are 0.49 and 1.48~s.

Complete jamming of the patch takes 4.0~s on average. By the logarithmic law a 300~mm wafer would need about 20~s at the same $k$. The extra time fills a vanishing fraction of sites, so complete jamming is a poor criterion for pulse length if mean density is the aim. Rejection would spend $3.1\times10^5$ trials on the patch, or 41 per adsorbed molecule.

\subsection{Model error}

The sampling error of the density is 0.05\,\%. The changes below, each made with the other settings fixed, are far larger.

\begin{itemize}
\item A diameter of 0.60~nm, representing ligand loss, leaves four blocked neighbours and raises the density to 1.46~nm$^{-2}$, by 95\,\%. Part of this is the lattice step from eight neighbours to four; on random sites the same change of $d$ takes the density from 0.77 to 1.20~nm$^{-2}$, about 55\,\% higher.
\item Random site positions at the same mean density raise it by 3.4\,\%. So small a shift is particular to $d=0.80$~nm: on random sites the density falls steadily with $d$, from 0.91~nm$^{-2}$ at 0.72~nm to 0.53~nm$^{-2}$ at 1.00~nm, that is from 22\,\% above to 29\,\% below the lattice value. At $d=0.80$~nm the most crowded random site had 23 neighbours, so the cost bound is looser than on the lattice.
\item Removing 20\,\% of the sites at random lowers it by only 4.1\,\%: steric blocking, more than site supply, limits uptake here.
\end{itemize}

Surface motion would let molecules close gaps. Every $2\times2$ block of sites can hold at most one molecule, since its four sites block one another. Tiling the lattice with such blocks gives $\theta\le1/4$, reached by filling every second site in every second row. The ceiling is $1.00$~nm$^{-2}$, 34\,\% above jamming. With an assumed hopping barrier of 1.5~eV and prefactor $10^{13}$~s$^{-1}$, the rate without blocking is 0.035~s$^{-1}$: 0.04 hops per molecule in the pulse, but 0.7 during the wafer's jamming time. A barrier of 1.35~eV would give one hop per pulse. Immobility is thus a condition on both barrier and duration.

Real silica is amorphous, and hafnium amides lose ligands when they bind to hydroxyl groups. Established HfO$_2$ growth from such precursors is roughly 0.1~nm per cycle, equivalent to some 2 to 3 Hf atoms per nm$^2$. That figure refers to growth on hafnia, not to a first pulse on silica, but it suggests that a fixed 0.80~nm footprint is too large for quantitative use. Of the changes tried, ligand loss moves the result most. Desorption, attraction between molecules and gas depletion are also left out. Desorption would invalidate the stopping proof, because blocked sites could reopen.

\section*{Calculated quantities}
\begin{verbatim}
EXACT LAW, 2x4 ladder, nearest-neighbour exclusion
distinct adsorption sequences: 72
distinct jammed states: 6
least likely jammed state, probability: 1/10
most likely jammed state, probability: 3/10
list states checked against distances: 754
REJECTION AGAINST LIST, 12x12 periodic, 8 blocked neighbours
trials to jamming: rejection 324.77 +- 7.1, list 324.56 +- 1.6
jammed theta: rejection 0.18683 +- 0.00046, list 0.18722 +- 0.00022
RING of 200000 sites: theta simulated, theta formula
k t = 0.5: 0.2729, 0.2724
k t = 1.0: 0.3593, 0.3588
k t = 2.0: 0.4115, 0.4113
k t = inf: 0.4325, 0.4323
COST PER ADSORPTION, square lattice, 8 blocked neighbours
N = 2500: 2.81 us (this machine), most deletions 9, mean 5.352
N = 40000: 5.60 us (this machine), most deletions 9, mean 5.347
mean k t_jam: N=2500 4.868, N=40000 7.655
growth of k t_jam: 2.787 +- 0.025, ln ratio 2.773
EXAMPLE: TEMAH on hydroxylated silica, rough parameters
site spacing 0.50 nm, footprint 0.80 nm, site density 4.00 nm^-2
T 523.15 K, pressure 0.01 Torr, mass 410.9 u
reaction probability 0.001, pulse 1.0 s
impingement flux: 7576 nm^-2 s^-1
attempt rate k: 1.8941 s^-1
patch: 100 nm square, 40000 sites
jammed theta: 0.18703 +- 0.00010
jammed Hf density: 0.7481 nm^-2 = 7.481e+13 cm^-2
after the pulse: 0.7272 nm^-2, 97.2 % of jammed
time to 90 % of jammed: 0.492 s
time to 99 % of jammed: 1.483 s
mean time to complete jamming, patch: 4.04 s
same, 300 mm wafer by the log law: 19.7 s
rejection trials to jam the patch: 3.062e+05
rejection trials per adsorption: 40.9
NEGLECTED EFFECTS: jammed Hf density, change from the example
footprint 0.60 nm after ligand loss: 1.4561 +- 0.0027 nm^-2, +94.6 %, most neighbours 4
random site positions: 0.7732 +- 0.0020 nm^-2, +3.4 %, most neighbours 23
20 % of sites missing: 0.7178 +- 0.0010 nm^-2, -4.1 %, most neighbours 8
ordered packing ceiling: 1.0000 nm^-2, +33.7 %
hop rate, barrier 1.5 eV, prefactor 1e+13 s^-1: 0.0355 s^-1
hops per molecule: pulse 0.035, patch jamming 0.143, wafer jamming 0.70
barrier for one hop per pulse: 1.349 eV
\end{verbatim}
